**Pure shear outside an oversized sphere, and its effect on phonons**

In an infinite isotropic linear matrix, a misfitting sphere of radius $R$ produces the outer displacement $u=A/r^2$, where $A=sR^3$ and $s$ is the interface strain, so the first-order volume change outside is zero. The program asserts this against a finite-element energy minimisation, which also covers the uniform dilatation that a free outer surface causes in a concentric spherical body. It asserts the shear-scattering amplitude against direct integration of the strain field, and the Born formulas for weak density and stiffness contrast against partial waves. For a cubic matrix, it compares the dilatation that leaks outside with a three-dimensional Fourier sum. The example is a germanium particle of 2 nm radius in silicon, with rough material values and a 50 nm phonon modelled as a scalar wave. The output shows an outer shear cross-section of $6.6\times10^{-5}$ nm² for unit coupling, against 0.040 nm² from density and stiffness contrast; these are separate cross-sections, without interference. Just outside the particle, cubic anisotropy gives a dilatation of $-12\%$ of the inner value along [100] and $+9\%$ along [111].

## Verification by program

```python
"""
Result under test: an oversized sphere in an infinite isotropic elastic matrix
makes an outer displacement u = A/r^2 (radial), whose strain is pure shear.
First-order coupling to volume change therefore vanishes outside the sphere.

R: sphere radius; misfit: free linear oversize; s = A/R^3: interface strain
K, mu: matrix bulk and shear moduli; K_in: bulk modulus of the sphere
k: phonon wave number; gv, gs: couplings to volume change and to shear
Scalar waves model the phonons. Lengths are in nm and moduli in GPa.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solveh_banded
from scipy.special import spherical_jn, spherical_yn

# Rough typical inputs for a germanium particle in silicon
C11, C12, C44 = 166.0, 64.0, 80.0
K_in, mu_in = 75.0, 55.0
rho, rho_in = 2.3, 5.3            # g/cm3
misfit, R, wavelength = 0.04, 2.0, 50.0
gv, gs = 1.0, 1.0
fraction = 0.01                  # particle volume fraction for image strain

K = (C11 + 2 * C12) / 3
mu = (C11 - C12 + 3 * C44) / 5    # uniform-strain average
s = 3 * K_in * misfit / (3 * K_in + 4 * mu)
A = s * R**3
k = 2 * np.pi / wavelength


def minimise_radial_energy(outer_radius, n_outer=2000):
    """Finite elements for a misfitting sphere in a free spherical body."""
    steps = np.arange(1, n_outer + 1) / n_outer
    r = np.concatenate([np.linspace(0, R, 201),
                        R * (outer_radius / R)**steps])
    h, mid = np.diff(r), (r[1:] + r[:-1]) / 2
    inside = mid < R
    shear = np.where(inside, mu_in, mu)
    lam = np.where(inside, K_in, K) - 2 * shear / 3
    strain_op = np.array([[-1 / h, 1 / h],
                          [1 / (2 * mid), 1 / (2 * mid)]])
    stiff = np.array([[lam + 2 * shear, 2 * lam],
                      [2 * lam, 4 * (lam + shear)]])
    weight = mid**2 * h
    ke = np.einsum('pan,pqn,qbn->abn', strain_op, stiff, strain_op) * weight
    fe = np.einsum('pan,pqn->an', strain_op, stiff) * weight * misfit * inside
    diagonal, load = np.zeros(len(r)), np.zeros(len(r))
    diagonal[:-1] += ke[0, 0]
    diagonal[1:] += ke[1, 1]
    load[:-1] += fe[0]
    load[1:] += fe[1]
    banded = np.zeros((2, len(r) - 1))
    banded[0, 1:] = ke[0, 1, 1:]
    banded[1] = diagonal[1:]
    u = np.concatenate([[0.0], solveh_banded(banded, load[1:])])
    radial = np.diff(u) / h
    tangential = (u[1:] + u[:-1]) / (2 * mid)
    return mid, radial, tangential, u[-1]


# Large body: compare with the infinite-matrix strains
mid, er, et, _ = minimise_radial_energy(50 * R)
out = mid > R
fe_dilatation = np.max(np.abs((er + 2 * et)[out]))
assert np.max(np.abs(et[out] - A / mid[out]**3)) < 2e-4 * s
assert np.max(np.abs(er[out] + 2 * A / mid[out]**3)) < 2e-4 * s
assert fe_dilatation < 2e-4 * s
assert np.max(np.abs(et[~out] - s)) < 2e-4 * s

# Small free body: compare with the uniform image dilatation
B = 5 * R
mid, er, et, u_surface = minimise_radial_energy(B)
eta = (R / B)**3
s_free = 3 * K_in * misfit / (
    3 * K_in + 4 * mu + 4 * mu * eta * (K_in - K) / K)
image = 4 * mu * s_free * eta / K
out = mid > R
assert np.max(np.abs((er + 2 * et)[out] - image)) < 2e-4 * s
growth_factor = 1 + 4 * mu / (3 * K)
assert np.isclose(B**2 * u_surface, s_free * R**3 * growth_factor, rtol=1e-3)


# Second-order volume change from actual mapped shell volumes
def mapped(r):
    return r + A / r**2


r_test, dr = 1.5 * R, 1e-3
shell = ((mapped(r_test + dr)**3 - mapped(r_test - dr)**3)
         / ((r_test + dr)**3 - (r_test - dr)**3) - 1)
a = A / r_test**3
assert np.isclose(shell, -3 * a**2 - 2 * a**3, rtol=1e-3)
second_order = -3 * s**2 - 2 * s**3


# Scattering by the outer shear field
def form_factor(x):
    return 3 * spherical_jn(1, x) / x


def shear_angle(c):
    return -(3 - c) / 6


def direct_shear_transform(c_scatter, x_min):
    """Integrate the outer strain itself, with q along z and k = A = 1."""
    half_q = np.sqrt((1 - c_scatter) / 2)
    across = np.sqrt((1 + c_scatter) / 2)
    k_in = np.array([across, 0, -half_q])
    k_out = np.array([across, 0, half_q])
    z, wz = np.polynomial.legendre.leggauss(220)
    phi = 2 * np.pi * np.arange(8) / 8
    rho_z = np.sqrt(1 - z**2)[:, None]
    n = np.stack([rho_z * np.cos(phi), rho_z * np.sin(phi),
                  z[:, None] + 0 * phi], axis=-1)
    strain = k_in @ k_out - 3 * (n @ k_in) * (n @ k_out)
    angular = 2 * np.pi * strain.mean(axis=1) * wz
    t, wt = np.polynomial.legendre.leggauss(600)
    x = x_min + (200 - x_min) * (t + 1) / 2
    wx = wt * (200 - x_min) / 2
    return np.sum(wx / x * (np.cos(np.outer(x, z)) @ angular))


for c_test, x_test in [(-0.6, 0.4), (0.3, 1.2), (0.8, 0.7)]:
    formula = 4 * np.pi * shear_angle(c_test) * form_factor(x_test)
    # the truncated oscillating tail limits the accuracy
    assert abs(direct_shear_transform(c_test, x_test) - formula) < 3e-3


def born_section(amplitude, wave_number):
    c, w = np.polynomial.legendre.leggauss(60)
    x = wave_number * R * np.sqrt(2 * (1 - c))
    return 2 * np.pi * np.sum(w * (amplitude(c) * form_factor(x))**2)


def exact_section(stiff_change, density_change, wave_number):
    """Partial waves for a uniform sphere, with no Born approximation."""
    x = wave_number * R
    ratio = np.sqrt((1 + density_change) / (1 + stiff_change))
    beta, y, total = (1 + stiff_change) * ratio, x * ratio, 0.0
    for l in range(7):
        j, dj = spherical_jn(l, x), spherical_jn(l, x, True)
        hank = j + 1j * spherical_yn(l, x)
        dhank = dj + 1j * spherical_yn(l, x, True)
        ji, dji = spherical_jn(l, y), spherical_jn(l, y, True)
        t = (beta * j * dji - dj * ji) / (dhank * ji - beta * hank * dji)
        total += (2 * l + 1) * abs(t)**2
    return 4 * np.pi * total / wave_number**2


for m, d in [(-1e-3, 0.0), (0.0, 1e-3), (-1e-3, 2e-3)]:
    weak = born_section(lambda c: k**2 * R**3 / 3 * (d - m * c), k)
    assert np.isclose(exact_section(m, d, k), weak, rtol=5e-3)

sigma_shear = born_section(lambda c: 2 * gs * A * k**2 * shear_angle(c), k)
sigma_core = born_section(lambda c: 2 * gv * A * k**2 * c, k)
k_small = 1e-3 / R
long_shear = born_section(shear_angle, k_small) / (4 * np.pi)
long_core = born_section(lambda c: c, k_small) / (4 * np.pi)
assert np.isclose(long_shear, 7 / 27, rtol=1e-5)
assert np.isclose(long_shear / long_core, 7 / 9, rtol=1e-5)
density_change, stiffness_change = rho_in / rho - 1, K_in / K - 1
sigma_density = exact_section(0.0, density_change, k)
sigma_contrast = exact_section(stiffness_change, density_change, k)


# Cubic matrix: directional response n . inverse(Christoffel) . n
def response(n, c44=C44):
    n2 = n**2
    total = np.sum(n2 / (c44 + (C11 - C12 - 2 * c44) * n2), axis=-1)
    return total / (1 + (C12 + c44) * total)


stiff4 = np.zeros((3, 3, 3, 3))
for i in range(3):
    for j in range(3):
        if i == j:
            stiff4[i, i, i, i] = C11
        else:
            stiff4[i, i, j, j] = C12
            stiff4[i, j, i, j] = stiff4[i, j, j, i] = C44
n_test = np.array([0.36, 0.48, 0.8])
christoffel = np.einsum('ijkl,j,l->ik', stiff4, n_test, n_test)
assert np.isclose(n_test @ np.linalg.solve(christoffel, n_test),
                  response(n_test))


def outer_dilatation(direction, r_over_R, c44=C44):
    """Outer dilatation divided by the uniform dilatation inside."""
    axis = np.array(direction, float)
    axis /= np.linalg.norm(axis)
    e1 = np.cross(axis, [0.31, 0.52, 0.79])
    e1 /= np.linalg.norm(e1)
    e2 = np.cross(axis, e1)
    phi = 2 * np.pi * np.arange(96) / 96
    circle = np.outer(np.cos(phi), e1) + np.outer(np.sin(phi), e2)
    z, w = np.polynomial.legendre.leggauss(64)

    def ring(c):
        n = c * axis + np.sqrt(max(0.0, 1 - c**2)) * circle
        return response(n, c44).mean()

    t = 1 / r_over_R
    band = sum(wi * ring(t * zi) for zi, wi in zip(z, w)) / 2
    sphere = sum(wi * ring(zi) for zi, wi in zip(z, w)) / 2
    return t * (band - ring(t)) / sphere, sphere


isotropic_c44 = (C11 - C12) / 2
assert abs(outer_dilatation([1, 2, 3], 1.4, isotropic_c44)[0]) < 1e-12

# Independent three-dimensional Fourier sum, sphere radius as length unit
N, box, blur = 128, 16.0, 0.12
q1 = 2 * np.pi * np.fft.fftfreq(N, d=box / N)
q = np.stack(np.meshgrid(q1, q1, q1, indexing='ij'), axis=-1)
q_abs = np.sqrt(np.sum(q**2, axis=-1))
q_abs[0, 0, 0] = 1.0
field = response(q / q_abs[..., None])
field *= 4 * np.pi * (np.sin(q_abs) - q_abs * np.cos(q_abs)) / q_abs**3
field *= np.exp(-(blur * q_abs)**2 / 2)
mean_response = outer_dilatation([1, 0, 0], 2.0)[1]
field[0, 0, 0] = mean_response * 4 * np.pi / 3
grid = np.fft.ifftn(field).real * (N / box)**3 / mean_response
scale = abs(outer_dilatation([1, 0, 0], 2.0)[0])
assert abs(grid[0, 0, 0] - 1) < 0.03
for index in [(16, 0, 0), (9, 9, 9)]:
    distance = np.linalg.norm(index) * box / N
    expected = outer_dilatation(index, distance)[0]
    # periodic images and the smoothed edge cause errors of several percent
    assert abs(grid[index] - expected) < 0.10 * scale

# Size of the phonon energy and of thermal wavelengths
speed = np.sqrt((K + 4 * mu / 3) * 1e9 / (rho * 1e3))
frequency = speed / (wavelength * 1e-9)
energy_meV = const.h * frequency / const.e * 1e3
thermal_meV = const.k * 300 / const.e * 1e3
thermal_wavelength = const.h * speed / (const.k * 300) * 1e9


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


print("Inputs (rough material values; round model couplings)")
print(f"silicon C11, C12, C44: {C11:g}, {C12:g}, {C44:g} GPa")
show("averaged silicon bulk modulus K", K, "GPa")
show("averaged silicon shear modulus mu", mu, "GPa")
show("germanium bulk modulus K'", K_in, "GPa")
print(f"densities, silicon and germanium: {rho:g}, {rho_in:g} g/cm3")
show("linear misfit e0", 100 * misfit, "%")
show("sphere radius R", R, "nm")
show("phonon wavelength", wavelength, "nm")
show("phonon wave number k", k, "1/nm")
show("k R", k * R)
print(f"couplings gv, gs: {gv:g}, {gs:g}")
print("Elastic field (linear theory, isotropic average of silicon)")
show("interface strain s", 100 * s, "%")
show("field strength A", A, "nm3")
for multiple in (1, 2, 5):
    value = 100 * A / (multiple * R)**3
    print(f"r = {multiple} R: radial {-2 * value:.4g} %, "
          f"tangential {value:.4g} %")
show("largest outer dilatation / s, finite elements", fe_dilatation / s)
show("cavity volume gain 4 pi A", 4 * np.pi * A, "nm3")
show("free-body growth factor", growth_factor)
show("free-body volume gain", 4 * np.pi * A * growth_factor, "nm3")
show("cavity dilatation 3s", 300 * s, "%")
show("germanium dilatation from its free state", 300 * (s - misfit), "%")
show("pressure in germanium", 3 * K_in * (misfit - s), "GPa")
show("peak shear stress in silicon", 3 * mu * s, "GPa")
print("Scattering cross-sections at the stated wavelength")
show("outer shear coupling", sigma_shear, "nm2")
show("core volume change with matrix coupling", sigma_core, "nm2")
show("shear/core ratio here", sigma_shear / sigma_core)
show("shear/core ratio at long wavelength", long_shear / long_core)
show("density contrast alone", sigma_density, "nm2")
show("density and stiffness contrast", sigma_contrast, "nm2")
show("that contrast / outer shear", sigma_contrast / sigma_shear)
print("Neglected effects")
show("second-order volume change of linear field at r = R", 100 * second_order, "%")
image_example = 4 * mu * s * fraction / K
show("particle volume fraction for image strain", 100 * fraction, "%")
show("image dilatation at that fraction", 100 * image_example, "%")
for name, direction in [("[100]", [1, 0, 0]), ("[111]", [1, 1, 1])]:
    near = 100 * outer_dilatation(direction, 1.0)[0]
    far = 100 * outer_dilatation(direction, 2.0)[0]
    print(f"cubic leak / inner dilatation, {name}: "
          f"{near:.3g} % at R, {far:.3g} % at 2R")
show("longitudinal sound speed", speed / 1e3, "km/s")
show("phonon energy", energy_meV, "meV")
show("thermal energy at 300 K", thermal_meV, "meV")
show("wavelength with that thermal energy", thermal_wavelength, "nm")
print("no test failed")
```

Running it gives:

```
Inputs (rough material values; round model couplings)
silicon C11, C12, C44: 166, 64, 80 GPa
averaged silicon bulk modulus K: 98 GPa
averaged silicon shear modulus mu: 68.4 GPa
germanium bulk modulus K': 75 GPa
densities, silicon and germanium: 2.3, 5.3 g/cm3
linear misfit e0: 4 %
sphere radius R: 2 nm
phonon wavelength: 50 nm
phonon wave number k: 0.1257 1/nm
k R: 0.2513
couplings gv, gs: 1, 1
Elastic field (linear theory, isotropic average of silicon)
interface strain s: 1.805 %
field strength A: 0.1444 nm3
r = 1 R: radial -3.61 %, tangential 1.805 %
r = 2 R: radial -0.4513 %, tangential 0.2256 %
r = 5 R: radial -0.02888 %, tangential 0.01444 %
largest outer dilatation / s, finite elements: 2.325e-05
cavity volume gain 4 pi A: 1.815 nm3
free-body growth factor: 1.931
free-body volume gain: 3.503 nm3
cavity dilatation 3s: 5.415 %
germanium dilatation from its free state: -6.585 %
pressure in germanium: 4.939 GPa
peak shear stress in silicon: 3.704 GPa
Scattering cross-sections at the stated wavelength
outer shear coupling: 6.572e-05 nm2
core volume change with matrix coupling: 8.496e-05 nm2
shear/core ratio here: 0.7735
shear/core ratio at long wavelength: 0.7778
density contrast alone: 0.03946 nm2
density and stiffness contrast: 0.04044 nm2
that contrast / outer shear: 615.3
Neglected effects
second-order volume change of linear field at r = R: -0.09892 %
particle volume fraction for image strain: 1 %
image dilatation at that fraction: 0.05039 %
cubic leak / inner dilatation, [100]: -12.4 % at R, 2.65 % at 2R
cubic leak / inner dilatation, [111]: 8.83 % at R, -1.85 % at 2R
longitudinal sound speed: 9.07 km/s
phonon energy: 0.7502 meV
thermal energy at 300 K: 25.85 meV
wavelength with that thermal energy: 1.451 nm
no test failed
```
